# McConnell's neighbour-anisotropy formula from the far field of induced currents: verification in Python

```python
"""
Result under test: a distant group with magnetizability tensor xi shields a
nucleus at R = R n by
    sigma = -alpha^2 (3 n n^T - 1) xi / R^3,
whose isotropic part for an axial group is McConnell's formula
    sigma_iso = alpha^2 (xi_par - xi_perp) (1 - 3 cos^2 theta) / (3 R^3).
Symbols: alpha = fine-structure constant, theta = angle between n and the group
axis, B_induced = -sigma B_applied. Hartree atomic units, mu_0/(4 pi) = alpha^2.
Model group: two non-interacting spin-paired electrons in a harmonic well with
frequencies omega = (omega_x, omega_y, omega_z). Its full induced current is
inserted in the Biot-Savart law and compared with the far-field formula.
"""
import numpy as np
import sympy as sp
from scipy import constants

ALPHA2 = constants.fine_structure**2
N_ELECTRONS = 2
PPM = 1.0e6


def current_coefficients(w_i, w_j):
    """Charge current per density and unit field along k, (i, j, k) cyclic:
    j_i = first * r_j and j_j = second * r_i."""
    return w_j / (w_i + w_j), -w_i / (w_i + w_j)


def magnetizability(omega):
    """Diagonal of xi from the closed formula."""
    return np.array([-N_ELECTRONS / (2 * (omega[(k + 1) % 3] + omega[(k + 2) % 3]))
                     for k in range(3)])


GH_NODES, GH_WEIGHTS = np.polynomial.hermite.hermgauss(40)


def full_shielding(omega, position):
    """Shielding tensor from the Biot-Savart integral over the whole current."""
    axes = [GH_NODES / np.sqrt(w) for w in omega]
    r = np.stack([g.ravel() for g in np.meshgrid(*axes, indexing="ij")], axis=1)
    weight = np.einsum("a,b,c->abc", GH_WEIGHTS, GH_WEIGHTS, GH_WEIGHTS).ravel()
    weight = N_ELECTRONS * weight / np.pi**1.5
    separation = np.asarray(position) - r
    kernel = weight / np.linalg.norm(separation, axis=1)**3
    sigma = np.zeros((3, 3))
    for k in range(3):
        i, j = (k + 1) % 3, (k + 2) % 3
        c_i, c_j = current_coefficients(omega[i], omega[j])
        current = np.zeros_like(r)
        current[:, i] = c_i * r[:, j]
        current[:, j] = c_j * r[:, i]
        sigma[:, k] = -ALPHA2 * (kernel @ np.cross(current, separation))
    return sigma


def full_isotropic(omega, distance, theta):
    point = distance * np.array([np.sin(theta), 0.0, np.cos(theta)])
    return np.trace(full_shielding(omega, point)) / 3


def mcconnell(delta_xi, distance, theta):
    return ALPHA2 * delta_xi * (1 - 3 * np.cos(theta)**2) / (3 * distance**3)


# Symbolic test of the first-order orbital, its current and current conservation
x, y = sp.symbols("x y", real=True)
a, b = sp.symbols("a b", positive=True)
psi0 = sp.exp(-(a * x**2 + b * y**2) / 2)
g = (a - b) / (2 * (a + b)) * x * y * psi0      # first-order orbital is I*g
psi1 = sp.I * g


def h0_minus_e0(f):
    return (-(sp.diff(f, x, 2) + sp.diff(f, y, 2)) / 2
            + (a**2 * x**2 + b**2 * y**2) * f / 2 - (a + b) * f / 2)


half_L_psi0 = -sp.I * (x * sp.diff(psi0, y) - y * sp.diff(psi0, x)) / 2
assert sp.simplify((h0_minus_e0(psi1) + half_L_psi0) / psi0) == 0
density = psi0**2
j_x = -(psi0 * sp.diff(g, x) - g * sp.diff(psi0, x) - y * density / 2)
j_y = -(psi0 * sp.diff(g, y) - g * sp.diff(psi0, y) + x * density / 2)
c_x, c_y = current_coefficients(a, b)
assert sp.simplify(j_x / density - c_x * y) == 0
assert sp.simplify(j_y / density - c_y * x) == 0
assert sp.simplify((sp.diff(j_x, x) + sp.diff(j_y, y)) / density) == 0


# Magnetizability from the energy in a finite field, by diagonalization
def finite_field_xi(w_i, w_j, field=0.002, size=12):
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    one = np.eye(size)

    def position_momentum(w):
        return ((lower + lower.T) / np.sqrt(2 * w),
                1j * np.sqrt(w / 2) * (lower.T - lower))

    q_i, p_i = position_momentum(w_i)
    q_j, p_j = position_momentum(w_j)
    h0 = (np.kron(p_i @ p_i + w_i**2 * q_i @ q_i, one)
          + np.kron(one, p_j @ p_j + w_j**2 * q_j @ q_j)) / 2
    ang = np.kron(q_i, p_j) - np.kron(p_i, q_j)
    square = np.kron(q_i @ q_i, one) + np.kron(one, q_j @ q_j)

    def energy(f):
        return np.linalg.eigvalsh(h0 + f * ang / 2 + f**2 * square / 8)[0]

    second = (energy(field) - 2 * energy(0.0) + energy(-field)) / field**2
    return -N_ELECTRONS * second


flat = np.array([0.25, 0.25, 0.75])
xi_flat = magnetizability(flat)
xi_numeric = np.array([finite_field_xi(flat[(k + 1) % 3], flat[(k + 2) % 3])
                       for k in range(3)])
assert np.allclose(xi_numeric, xi_flat, rtol=5e-4)
delta_xi = xi_flat[2] - xi_flat[0]

# Full tensor for three unequal frequencies; the leading R^-2 error is
# removed by extrapolation, so a small R^-4 remainder sets the tolerance
triaxial = np.array([0.25, 0.40, 0.75])
n = np.array([0.48, 0.60, 0.64])
n = n / np.linalg.norm(n)
near = 80.0**3 * full_shielding(triaxial, 80 * n)
far = 160.0**3 * full_shielding(triaxial, 160 * n)
limit = (4 * far - near) / 3
predicted = -ALPHA2 * (3 * np.outer(n, n) - np.eye(3)) @ np.diag(magnetizability(triaxial))
tensor_error = np.linalg.norm(limit - predicted) / np.linalg.norm(predicted)
assert tensor_error < 2e-4

# Tumbling average of b.sigma.b over field directions b equals trace/3
sigma_generic = full_shielding(triaxial, 20 * n)
u_nodes, u_weights = np.polynomial.legendre.leggauss(8)
average = 0.0
for u, wu in zip(u_nodes, u_weights):
    for phi in 2 * np.pi * np.arange(8) / 8:
        s = np.sqrt(1 - u * u)
        direction = np.array([s * np.cos(phi), s * np.sin(phi), u])
        average += wu / 16 * direction @ sigma_generic @ direction
assert abs(average - np.trace(sigma_generic) / 3) < 1e-10 * np.linalg.norm(sigma_generic)

# Distance dependence on the axis, in the plane and at the magic angle
magic = np.arccos(1 / np.sqrt(3))
distances = [10.0, 20.0, 40.0, 80.0]
full = {(R, t): full_isotropic(flat, R, t)
        for R in distances for t in (0.0, np.pi / 2, magic)}
deviation = {(R, t): full[R, t] / mcconnell(delta_xi, R, t) - 1
             for R in distances for t in (0.0, np.pi / 2)}
ratio_axis = deviation[40.0, 0.0] / deviation[80.0, 0.0]
ratio_plane = deviation[40.0, np.pi / 2] / deviation[80.0, np.pi / 2]
ratio_magic = full[40.0, magic] / full[80.0, magic]
assert abs(deviation[80.0, 0.0]) < 0.01 and abs(deviation[80.0, np.pi / 2]) < 0.01
assert abs(ratio_axis / 4 - 1) < 0.05      # next multipole enters at R=40
assert abs(ratio_plane / 4 - 1) < 0.05
assert abs(ratio_magic / 32 - 1) < 0.05

# Distance measured from a point one bohr off the centre: error falls as 1/R
shifted = [full_isotropic(flat, R - 1, 0.0) / mcconnell(delta_xi, R, 0.0) - 1
           for R in (80.0, 160.0)]
ratio_shifted = shifted[0] / shifted[1]
assert abs(ratio_shifted / 2 - 1) < 0.05

# Average over all directions of the nucleus around the group vanishes
# when the current lies inside the sphere of radius R (here 20 bohr)
u_nodes, u_weights = np.polynomial.legendre.leggauss(16)
sphere_average = sum(w * full_isotropic(flat, 20.0, np.arccos(u))
                     for u, w in zip(u_nodes, u_weights)) / 2
sphere_relative = abs(sphere_average / full[20.0, 0.0])
assert sphere_relative < 1e-7

# Spherical neighbour, nucleus outside its current: trace vanishes,
# components do not
sphere = np.array([0.5, 0.5, 0.5])
sigma_sphere = full_shielding(sphere, [0.0, 0.0, 20.0])
trace_relative = abs(np.trace(sigma_sphere) / 3 / sigma_sphere[2, 2])
assert trace_relative < 1e-9
expected_zz = -2 * ALPHA2 * magnetizability(sphere)[2] / 20.0**3
assert abs(sigma_sphere[2, 2] / expected_zz - 1) < 1e-7

# SI form with chi = mu_0 xi, a volume per group
a0 = constants.physical_constants["Bohr radius"][0]
xi_unit = constants.physical_constants["atomic unit of magnetizability"][0]
delta_chi = constants.mu_0 * delta_xi * xi_unit
sigma_si = delta_chi * (1 - 3) / (12 * np.pi * (10 * a0)**3)
assert abs(sigma_si / mcconnell(delta_xi, 10.0, 0.0) - 1) < 1e-7

print(f"alpha^2 = {ALPHA2:.6e} (atomic units)")
print(f"flat group: omega_perp = {flat[0]:.2f}, omega_z = {flat[2]:.2f} hartree")
print(f"xi_par  = {xi_flat[2]:.4f} a.u.; finite field {xi_numeric[2]:.4f} a.u.")
print(f"xi_perp = {xi_flat[0]:.4f} a.u.; finite field {xi_numeric[0]:.4f} a.u.")
print(f"Delta xi = {delta_xi:.4f} a.u.")
print(f"Delta chi (SI, per group) = {delta_chi:.4e} m^3")
print(f"magic angle = {np.degrees(magic):.4f} degrees")
for label, t in (("axis", 0.0), ("plane", np.pi / 2)):
    for R in distances:
        print(f"{label}, R = {R:.0f} bohr: full {PPM * full[R, t]:.6f} ppm, "
              f"McConnell {PPM * mcconnell(delta_xi, R, t):.6f} ppm")
        print(f"   full/McConnell - 1 = {100 * deviation[R, t]:.3f} percent")
for R in distances:
    print(f"magic angle, R = {R:.0f} bohr: full {PPM * full[R, magic]:.3e} ppm")
print(f"relative error R=40 over R=80, axis: {ratio_axis:.3f} (no unit)")
print(f"relative error R=40 over R=80, plane: {ratio_plane:.3f} (no unit)")
print(f"magic-angle shielding R=40 over R=80: {ratio_magic:.2f} (no unit)")
print(f"origin off by 1 bohr, error R=80 over R=160: {ratio_shifted:.3f} (no unit)")
print(f"three-axis well: omega = {triaxial[0]:.2f}, {triaxial[1]:.2f}, "
      f"{triaxial[2]:.2f} hartree")
print(f"three-axis tensor, relative error of limit: {tensor_error:.1e} (no unit)")
print(f"|mean over directions|/axis value, R=20: {sphere_relative:.1e} (no unit)")
print(f"spherical group: omega = {sphere[0]:.2f} hartree, "
      f"xi = {magnetizability(sphere)[0]:.4f} a.u.")
print(f"spherical group, R = 20 bohr: sigma_zz = {PPM * sigma_sphere[2, 2]:.6f} ppm")
print(f"spherical group, R = 20 bohr: sigma_xx = {PPM * sigma_sphere[0, 0]:.6f} ppm")
print(f"spherical group, |sigma_iso/sigma_zz| = {trace_relative:.1e} (no unit)")
print("verified")
```

Printed output:

```
alpha^2 = 5.325135e-05 (atomic units)
flat group: omega_perp = 0.25, omega_z = 0.75 hartree
xi_par  = -2.0000 a.u.; finite field -2.0000 a.u.
xi_perp = -1.0000 a.u.; finite field -1.0000 a.u.
Delta xi = -1.0000 a.u.
Delta chi (SI, per group) = -9.9162e-35 m^3
magic angle = 54.7356 degrees
axis, R = 10 bohr: full 0.032914 ppm, McConnell 0.035501 ppm
   full/McConnell - 1 = -7.287 percent
axis, R = 20 bohr: full 0.004351 ppm, McConnell 0.004438 ppm
   full/McConnell - 1 = -1.951 percent
axis, R = 40 bohr: full 0.000552 ppm, McConnell 0.000555 ppm
   full/McConnell - 1 = -0.497 percent
axis, R = 80 bohr: full 0.000069 ppm, McConnell 0.000069 ppm
   full/McConnell - 1 = -0.125 percent
plane, R = 10 bohr: full -0.018915 ppm, McConnell -0.017750 ppm
   full/McConnell - 1 = 6.563 percent
plane, R = 20 bohr: full -0.002253 ppm, McConnell -0.002219 ppm
   full/McConnell - 1 = 1.532 percent
plane, R = 40 bohr: full -0.000278 ppm, McConnell -0.000277 ppm
   full/McConnell - 1 = 0.377 percent
plane, R = 80 bohr: full -0.000035 ppm, McConnell -0.000035 ppm
   full/McConnell - 1 = 0.094 percent
magic angle, R = 10 bohr: full 1.161e-03 ppm
magic angle, R = 20 bohr: full 3.500e-05 ppm
magic angle, R = 40 bohr: full 1.082e-06 ppm
magic angle, R = 80 bohr: full 3.374e-08 ppm
relative error R=40 over R=80, axis: 3.981 (no unit)
relative error R=40 over R=80, plane: 4.016 (no unit)
magic-angle shielding R=40 over R=80: 32.09 (no unit)
origin off by 1 bohr, error R=80 over R=160: 1.989 (no unit)
three-axis well: omega = 0.25, 0.40, 0.75 hartree
three-axis tensor, relative error of limit: 1.5e-07 (no unit)
|mean over directions|/axis value, R=20: 1.7e-14 (no unit)
spherical group: omega = 0.50 hartree, xi = -1.0000 a.u.
spherical group, R = 20 bohr: sigma_zz = 0.013313 ppm
spherical group, R = 20 bohr: sigma_xx = -0.006656 ppm
spherical group, |sigma_iso/sigma_zz| = 2.1e-15 (no unit)
verified
```
